# Polaron Splitting of a Quantum-Dot p Level by One Optical Phonon: a numerical check

```python
# Result under test: a dot p level (energy spacing above s) coupled by g to the
# s level plus one optical phonon gives two polarons split by
#   Omega = sqrt(delta^2 + 4 g^2),  delta = spacing - phonon.
# Energies in meV, lengths in nm, times in ps. The material inputs are rough
# (mass and dielectric constants of bulk GaAs) and only size neglected effects.
import numpy as np
from scipy import constants as C

spacing, phonon, g = 40.0, 36.0, 5.0
hbar = C.hbar / C.e * 1e15                      # meV ps
delta = spacing - phonon
omega = np.sqrt(delta**2 + 4 * g**2)
mean = (spacing + phonon) / 2

# --- two-state problem: diagonalisation against the closed formulas ---
E, V = np.linalg.eigh(np.array([[spacing, g], [g, phonon]]))
p_low, p_up = V[0]**2
assert np.allclose(E, [mean - omega / 2, mean + omega / 2], atol=1e-10)
assert abs(p_up - (1 + delta / omega) / 2) < 1e-10
assert round(E[1] - E[0], 1) == 10.8
scan = np.linspace(26, 46, 201)
gaps = np.array([np.ptp(np.linalg.eigvalsh(np.array([[s, g], [g, phonon]])))
                 for s in scan])
assert abs(scan[gaps.argmin()] - phonon) < 1e-6
assert abs(gaps.min() - 2 * g) < 1e-9
assert abs(g**2 / delta - (E[1] - spacing)) > 1   # perturbation theory fails


# --- oscillator form factors |<m|exp(iqx)|n>|^2, with u = (q l)^2 / 2 ---
def form2(m, n, u):
    poly = {(0, 0): 1 + 0 * u, (0, 1): u, (1, 1): (1 - u)**2,
            (0, 2): u**2 / 2, (1, 2): u * (2 - u)**2 / 2}
    return poly[(m, n)] * np.exp(-u)


xh, wh = np.polynomial.hermite.hermgauss(60)
osc = [1 + 0 * xh, np.sqrt(2) * xh, (2 * xh**2 - 1) / np.sqrt(2)]
for k in (0.6, 1.7):
    amp = {(m, n): np.sum(wh * osc[m] * osc[n] * np.exp(1j * k * xh))
           / np.sqrt(np.pi) for m in range(3) for n in range(m, 3)}
    for m, n in [(0, 0), (0, 1), (1, 1), (0, 2), (1, 2)]:
        assert abs(abs(amp[m, n])**2 - form2(m, n, k**2 / 2)) < 1e-10
    # identity that fixes the static shift of p caused by diagonal coupling
    cross = amp[0, 0] * (amp[0, 0] - amp[1, 1])
    assert abs(cross - abs(amp[0, 1])**2) < 1e-10


def wave_grid(l, lz, nq=60, nc=30, nphi=12):
    """Half-space of phonon wave vectors; the 1/q^2 cancels the Jacobian."""
    x, wx = np.polynomial.legendre.leggauss(nq)
    y, wy = np.polynomial.legendre.leggauss(nc)
    qmax = 8 / min(l, lz)
    phi = (np.arange(nphi) + 0.5) * 2 * np.pi / nphi
    q, c, f = np.meshgrid((x + 1) / 2 * qmax, (y + 1) / 2, phi, indexing='ij')
    w = (wx[:, None, None] * qmax / 2 * wy[None, :, None] / 2
         * np.ones(nphi) * 2 * np.pi / nphi)
    side2 = q**2 * (1 - c**2) * l**2 / 2
    w = w * np.exp(-(q * c * lz)**2 / 2)
    return q, w, side2 * np.cos(f)**2, side2 * np.sin(f)**2


# --- Froehlich estimate of the coupling ---
mass, eps_inf, eps_static, lz = 0.067, 10.9, 12.9, 2.0
l = C.hbar / np.sqrt(mass * C.m_e * spacing * 1e-3 * C.e) * 1e9
strength = (C.e / C.epsilon_0 * 1e12 / 2 * phonon
            * (1 / eps_inf - 1 / eps_static))   # meV^2 nm


def froehlich(l, lz):
    q, w, ux, uy = wave_grid(l, lz)
    total = np.sum(w * form2(0, 1, ux) * form2(0, 0, uy))
    return np.sqrt(strength * 2 * total / (2 * np.pi)**3)


round_dot = np.sqrt(strength * np.sqrt(np.pi / 2) / (12 * np.pi**2 * 5.0))
assert abs(froehlich(5.0, 5.0) / round_dot - 1) < 1e-6
g_est = froehlich(l, lz)
assert 0.5 < g_est / g < 2                      # same order as the chosen g

# --- many phonon modes: one bright combination, the others stay put ---
q, w, ux, uy = wave_grid(l, lz, 30, 16)
share = np.sum(w * form2(0, 1, ux) * form2(0, 0, uy), axis=2).ravel()
mode_g = g * np.sqrt(share / share.sum())
mode_q = q[:, :, 0].ravel()


def many_modes(energies):
    H = np.diag(np.concatenate([[spacing], energies]))
    H[0, 1:] = H[1:, 0] = mode_g
    return np.linalg.eigh(H)


e_many, v_many = many_modes(np.full(mode_g.size, phonon))
assert np.allclose(e_many[[0, -1]], E, atol=1e-8)
assert np.allclose(e_many[1:-1], phonon, atol=1e-8)
depth = 4 * g**2 / omega**2
period = 2 * np.pi * hbar / omega
for t in (0.05, 0.13, 0.31, 0.9):
    survive = abs(np.sum(v_many[0]**2 * np.exp(-1j * e_many * t / hbar)))**2
    assert abs(survive - 1 + depth * np.sin(omega * t / 2 / hbar)**2) < 1e-8
zone_drop, lattice = 6.0, 0.565
bent = phonon - zone_drop * np.sin(mode_q * lattice / 4)**2
e_bent, _ = many_modes(bent)
assert e_bent[0] < bent.min()                   # below all sampled modes (q < 4 per nm)
gap_bent = e_bent[-1] - e_bent[0]


# --- full phonon ladders: odd mode x (s-p) and even mode b (diagonal) ---
def ladder_gap(diag_g, static, n=10):
    a = np.diag(np.sqrt(np.arange(1, n)), 1)
    num, one, pos = np.diag(np.arange(n)), np.eye(n), a + a.T
    p, flip, two = np.diag([0., 1.]), np.array([[0., 1.], [1., 0.]]), np.eye(2)

    def k3(A, B, D):
        return np.kron(A, np.kron(B, D))
    H = ((spacing + static) * k3(p, one, one)
         + phonon * (k3(two, num, one) + k3(two, one, num))
         + g * k3(flip, pos, one) + diag_g * k3(p, one, pos))
    count = np.diag(k3(p, one, one) + k3(two, num, one)).round().astype(int)
    odd = np.where(count % 2 == 1)[0]
    e = np.linalg.eigvalsh(H[np.ix_(odd, odd)])
    return e[1] - e[0]


gap_counter = ladder_gap(0, 0)
q, w, ux, uy = wave_grid(l, lz)
w = w * g**2 / np.sum(w * form2(0, 1, ux) * form2(0, 0, uy))
diag_g = np.sqrt(np.sum(w * ux**2 * form2(0, 0, ux) * form2(0, 0, uy)))
static = 2 * g**2 / phonon
gap_diag = ladder_gap(diag_g, static)
assert abs(gap_diag - ladder_gap(diag_g, static, 8)) < 1e-4
assert abs(gap_counter - ladder_gap(0, 0, 8)) < 1e-4

# second-order shifts put into the 2x2 problem, checked on the ladder model;
# omitted higher-order terms are of size g (diag_g/phonon)^2, about 0.1 meV
delta_two = (delta + static - diag_g**2 / phonon
             + 2 * g**2 / (spacing + phonon))
gap_two = np.hypot(delta_two, 2 * g)
assert abs(gap_two - gap_diag) < 0.2


# --- second-order sum over virtual s, p and d levels, cut at the d shell ---
# diagonalising the same levels gives a smaller splitting, about 11.04 meV
def total(mx, nx, my, ny):
    return np.sum(w * form2(mx, nx, ux) * form2(my, ny, uy))


near, mid, far = phonon, phonon + spacing, phonon + 2 * spacing
shift_p = -((total(1, 1, 0, 0) + total(0, 1, 0, 1)) / near
            + (total(1, 2, 0, 0) + total(1, 1, 0, 1)
               + total(0, 1, 0, 2)) / mid)
shift_s = -(total(0, 0, 0, 0) / near
            + (total(0, 1, 0, 0) + total(0, 0, 0, 1) + g**2) / mid
            + (total(0, 2, 0, 0) + total(0, 0, 0, 2)
               + total(0, 1, 0, 1)) / far)
delta_virtual = delta + shift_p - shift_s
gap_virtual = np.hypot(delta_virtual, 2 * g)

# --- one phonon already present: the next pair of the ladder ---
# holds for s and p levels alone; d levels near 80 meV would mix with this pair
a = np.diag(np.sqrt(np.arange(1, 6)), 1)
up = np.array([[0., 0.], [1., 0.]])
H = (spacing * np.kron(np.diag([0., 1.]), np.eye(6))
     + phonon * np.kron(np.eye(2), np.diag(np.arange(6)))
     + g * (np.kron(up, a) + np.kron(up, a).T))
quanta = np.concatenate([np.arange(6), np.arange(6) + 1])
pick = np.where(quanta == 2)[0]
gap_hot = np.ptp(np.linalg.eigvalsh(H[np.ix_(pick, pick)]))
assert abs(gap_hot - np.sqrt(delta**2 + 8 * g**2)) < 1e-9
kB = C.k / C.e * 1e3
hot = {T: np.exp(-phonon / (kB * T)) for T in (77, 300)}

# --- phonon decay: complex energies against phonon weight times width ---
# assumes the same phonon decay rate at both polaron energies
tau = 5.0
width = hbar / tau
z = np.linalg.eigvals(np.array([[spacing, g], [g, phonon - 0.5j * width]]))
z = z[np.argsort(z.real)]
widths = -2 * z.imag
assert np.allclose(widths, width * np.array([1 - p_low, 1 - p_up]), rtol=1e-2)


def show(label, value, unit='', digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("s-p spacing", spacing, "meV", 1)
show("phonon energy", phonon, "meV", 1)
show("coupling g", g, "meV", 1)
show("detuning", delta, "meV", 1)
show("mean energy", mean, "meV", 1)
show("lower polaron energy", E[0], "meV")
show("upper polaron energy", E[1], "meV")
show("polaron splitting", E[1] - E[0], "meV")
show("p weight, lower polaron", p_low)
show("p weight, upper polaron", p_up)
show("upward shift of p-like state", E[1] - spacing, "meV")
show("second-order perturbation shift", g**2 / delta, "meV")
show("minimum splitting, at resonance", gaps.min(), "meV")
show("oscillation period", period, "ps")
show("largest probability of leaving p", depth)
print("Rough material inputs and coupling estimate")
show("effective mass / electron mass", mass)
show("high-frequency dielectric constant", eps_inf, "", 1)
show("static dielectric constant", eps_static, "", 1)
show("in-plane oscillator length", l, "nm", 2)
show("vertical oscillator length", lz, "nm", 1)
show("Froehlich estimate of g", g_est, "meV", 2)
print("Size of neglected effects")
show("splitting with counter-rotating terms", gap_counter, "meV", 2)
show("diagonal coupling difference p minus s", diag_g, "meV", 2)
show("splitting with diagonal coupling too", gap_diag, "meV", 2)
show("second-order estimate of the same", gap_two, "meV", 2)
show("p,0 shift from virtual s,p,d levels", shift_p, "meV", 2)
show("s,1 shift from virtual s,p,d levels", shift_s, "meV", 2)
show("second-order detuning with virtual s,p,d levels", delta_virtual, "meV", 2)
show("second-order splitting with virtual s,p,d levels", gap_virtual, "meV", 2)
show("zone-edge phonon drop (rough)", zone_drop, "meV", 1)
show("lattice constant (rough)", lattice, "nm")
show("splitting with phonon dispersion", gap_bent, "meV")
for s in (38.0, 42.0):
    show(f"splitting if p spacing is {s:.0f} meV",
         np.ptp(np.linalg.eigvalsh(np.array([[s, g], [g, phonon]]))), "meV", 2)
for T, chance in hot.items():
    show(f"chance of a phonon in the mode at {T} K", chance, "", 4)
show("splitting with one phonon present, s and p levels only", gap_hot, "meV", 2)
show("phonon lifetime (rough)", tau, "ps", 1)
show("phonon width", width, "meV")
show("lower polaron width", widths[0], "meV")
show("upper polaron width", widths[1], "meV")
show("lower polaron lifetime", hbar / widths[0], "ps", 1)
show("upper polaron lifetime", hbar / widths[1], "ps", 1)
print("no test failed")
```

Output:

```
s-p spacing: 40.0 meV
phonon energy: 36.0 meV
coupling g: 5.0 meV
detuning: 4.0 meV
mean energy: 38.0 meV
lower polaron energy: 32.615 meV
upper polaron energy: 43.385 meV
polaron splitting: 10.770 meV
p weight, lower polaron: 0.314
p weight, upper polaron: 0.686
upward shift of p-like state: 3.385 meV
second-order perturbation shift: 6.250 meV
minimum splitting, at resonance: 10.000 meV
oscillation period: 0.384 ps
largest probability of leaving p: 0.862
Rough material inputs and coupling estimate
effective mass / electron mass: 0.067
high-frequency dielectric constant: 10.9
static dielectric constant: 12.9
in-plane oscillator length: 5.33 nm
vertical oscillator length: 2.0 nm
Froehlich estimate of g: 3.81 meV
Size of neglected effects
splitting with counter-rotating terms: 10.99 meV
diagonal coupling difference p minus s: 5.00 meV
splitting with diagonal coupling too: 11.21 meV
second-order estimate of the same: 11.34 meV
p,0 shift from virtual s,p,d levels: -3.52 meV
s,1 shift from virtual s,p,d levels: -4.65 meV
second-order detuning with virtual s,p,d levels: 5.13 meV
second-order splitting with virtual s,p,d levels: 11.24 meV
zone-edge phonon drop (rough): 6.0 meV
lattice constant (rough): 0.565 nm
splitting with phonon dispersion: 10.778 meV
splitting if p spacing is 38 meV: 10.20 meV
splitting if p spacing is 42 meV: 11.66 meV
chance of a phonon in the mode at 77 K: 0.0044
chance of a phonon in the mode at 300 K: 0.2484
splitting with one phonon present, s and p levels only: 14.70 meV
phonon lifetime (rough): 5.0 ps
phonon width: 0.132 meV
lower polaron width: 0.090 meV
upper polaron width: 0.041 meV
lower polaron lifetime: 7.3 ps
upper polaron lifetime: 15.9 ps
no test failed
```
